# Image energy of a prismatic dislocation loop in a periodic cell: verification in Python

```python
"""Periodic-image energy of a small prismatic dislocation loop.

Result under test: a loop of radius R, area A = pi R^2, unit normal n and
Burgers vector b n has dipole tensor P_ij = C_ijkl b n_k A n_l.  In a cubic
cell of side L and volume V, an isotropic medium gives for R << L
  zero mean stress: E = -mu (b A)^2 w / ((1-nu) V)
  fixed cell:       E = (b A)^2 [M/2 - mu w/(1-nu)] / V,  M = lambda + 2 mu
  w = 8/15 + (5/6) K(n) T,  K(n) = sum_i n_i^4 - 3/5
where T is a simple-cubic lattice number.  Thus E scales as R^4/V.
E is the periodic energy minus the isolated energy.  Vacancy loops reverse P.
Moduli are in GPa, lengths in nm, printed energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import erfc, j1

# Rough typical inputs for aluminium and the chosen loop and cell
c11, c12, c44 = 107.0, 61.0, 28.0
lattice_constant = 0.405
cells_per_side = 15
radius = 1.0
softening_per_kelvin = 5.0e-4
temperature_rise = 100.0
nonlinear_ratio = 10.0

mu = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
lam = bulk - 2 * mu / 3
nu = lam / (2 * (lam + mu))
M = lam + 2 * mu
to_ev = 1e9 * 1e-27 / constants.e
n111 = np.ones(3) / np.sqrt(3)
n001 = np.array([0.0, 0.0, 1.0])


def stiffness(a11, a12, a44):
    d = np.eye(3)
    C = a12 * np.einsum('ij,kl->ijkl', d, d)
    C += a44 * (np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += a11 - a12 - 2 * a44
    return C


C_iso = stiffness(M, lam, mu)
C_cubic = stiffness(c11, c12, c44)

# Lattice of unit spacing: the same integer points serve both spaces
N = 24
axis = np.arange(-N, N + 1)
points = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1)
points = points.reshape(-1, 3).astype(float)
points = points[np.sum(points**2, axis=1) > 0]
distance = np.linalg.norm(points, axis=1)
directions = points / distance[:, None]
wave = 2 * np.pi * distance
widths = (0.04, 0.08)  # Gaussian regularization widths in units of L


def extrapolate(values):
    """Remove the quadratic width term for widths in ratio 1:2."""
    return (4 * values[0] - values[1]) / 3


def kernel(C, khat, normal):
    """Elastic energy kernel for unit b A, by Christoffel inversion."""
    P = np.einsum('ijkl,k,l->ij', C, normal, normal)
    force = khat @ P
    christoffel = np.einsum('ijkl,nj,nl->nik', C, khat, khat, optimize=True)
    response = np.linalg.solve(christoffel, force[:, :, None])[:, :, 0]
    return normal @ P @ normal - np.sum(force * response, axis=1)


def point_deficit(C, normal):
    """Isolated integral minus periodic sum of the general kernel."""
    c, weight = np.polynomial.legendre.leggauss(40)
    phi = 2 * np.pi * np.arange(80) / 80
    cc, pp = np.meshgrid(c, phi, indexing='ij')
    s = np.sqrt(1 - cc**2)
    sphere = np.stack([s * np.cos(pp), s * np.sin(pp), cc], -1).reshape(-1, 3)
    mean = np.sum(kernel(C, sphere, normal) * np.repeat(weight, 80)) / 160
    W = kernel(C, directions, normal)
    return extrapolate([mean / (4 * np.pi * g**2)**1.5
                        - np.sum(W * np.exp(-(wave * g)**2)) for g in widths])


def disc_factor(x):
    safe = np.where(x > 1e-7, x, 1.0)
    return np.where(x > 1e-7, 2 * j1(safe) / safe, 1.0)


def loop_number(ratio, normal=n111):
    """w for a finite disc with R/L = ratio, from full periodic energies."""
    s2 = np.clip(1 - (directions @ normal)**2, 0, 1)
    summand = s2**2 * disc_factor(wave * ratio * np.sqrt(s2))**2
    xk, wk = np.polynomial.legendre.leggauss(200)
    xc, wc = np.polynomial.legendre.leggauss(120)
    t2 = 1 - xc**2
    values = []
    for g in widths:
        k = 3.5 / g * (xk + 1)
        form = disc_factor(k[:, None] * ratio * np.sqrt(t2)[None, :])**2
        angular = form @ (wc * t2**2)
        integral = np.sum(3.5 / g * wk * k**2 * np.exp(-(k * g)**2)
                          * angular) / (4 * np.pi**2)
        values.append(integral - np.sum(summand * np.exp(-(wave * g)**2)))
    return extrapolate(values)


# Kelvin Green function and its derivatives
coords = sp.symbols('x y z', real=True)
r = sp.sqrt(sum(q**2 for q in coords))
prefactor = 1 / (16 * np.pi * mu * (1 - nu))
G = [[prefactor * ((3 - 4 * nu) * int(i == k) / r
                   + coords[i] * coords[k] / r**3)
      for k in range(3)] for i in range(3)]

# A sheet of dipoles C:b n must produce the displacement jump b
P_sheet = np.einsum('ijkl,k,l->ij', C_iso, n001, n001)
u_z = -sum(P_sheet[k, l] * sp.diff(G[2][k], coords[l])
           for k in range(3) for l in range(3))
u_function = sp.lambdify(coords, u_z, 'numpy')
height = 1e-3
jump = quad(lambda q: 2 * np.pi * q * (u_function(q, 0.0, height)
            - u_function(q, 0.0, -height)), 0, 1,
            points=[height, 10 * height, 0.1], limit=300)[0]
assert abs(jump - 1) < 5e-3  # finite height leaves an error of order height

# Closed isotropic kernel against matrix inversion
rng = np.random.default_rng(4)
sample = rng.normal(size=(50, 3))
sample /= np.linalg.norm(sample, axis=1)[:, None]
sin2 = 1 - (sample @ n111)**2
assert np.allclose(kernel(C_iso, sample, n111),
                   2 * mu * sin2**2 / (1 - nu), rtol=1e-10, atol=1e-10)

# Cell relaxation from the linear elastic problem
P_unit = np.einsum('ijkl,k,l->ij', C_iso, n111, n111)
strain = np.linalg.lstsq(C_iso.reshape(9, 9), P_unit.ravel(), rcond=1e-10)[0]
relaxation = (-P_unit.ravel() @ strain
              + 0.5 * strain @ C_iso.reshape(9, 9) @ strain)
assert np.allclose(strain.reshape(3, 3), np.outer(n111, n111), atol=1e-10)
assert abs(relaxation + M / 2) < 1e-9 * M

# Lattice number by a smooth spherical real-space sum
taper = 0.5 * erfc((distance - 14) / 2)
K_r = np.sum(directions**4, axis=1) - 0.6
T = -15 / (8 * np.pi) * np.sum(taper * K_r / distance**3)


def w_formula(normal):
    return 8 / 15 + 5 / 6 * (np.sum(normal**4) - 0.6) * T


w111, w001 = w_formula(n111), w_formula(n001)
w111_reciprocal = loop_number(0.0)
assert abs(w111_reciprocal - w111) < 1e-5
assert abs(loop_number(0.0, n001) - w001) < 1e-5
iso_deficit = point_deficit(C_iso, n111)
assert abs(iso_deficit / (2 * mu / (1 - nu)) - w111) < 1e-5

# Explicit pair energies summed over spheres, plus the remaining constant
# M/2 - 8 mu / (15 (1-nu)) of the fixed-cell coefficient
pair = sum(P_unit[i, j] * P_unit[k, l]
           * sp.diff(G[i][k], coords[j], coords[l])
           for i in range(3) for j in range(3)
           for k in range(3) for l in range(3))
pair_function = sp.lambdify(coords, pair, 'numpy', cse=True)
pair_sum = 0.5 * np.sum(taper * pair_function(*points.T))
mean_term = 0.5 * (M - 2 * mu / (1 - nu) * 8 / 15)
fixed_coefficient = M / 2 - mu * w111 / (1 - nu)
assert abs(pair_sum + mean_term - fixed_coefficient) < 1e-5 * M

# Finite-loop energies and their scaling
burgers = lattice_constant / np.sqrt(3)
side = cells_per_side * lattice_constant


def image_energies(R, L, w=None):
    """Return zero-stress and fixed-cell image energies in eV."""
    number = loop_number(R / L) if w is None else w
    scale = (burgers * np.pi * R**2)**2 / L**3 * to_ev
    relaxed = -mu / (1 - nu) * number * scale
    return np.array([relaxed, relaxed + M / 2 * scale])


base = image_energies(1.0, 50.0)
double_radius = image_energies(2.0, 50.0)
double_side = image_energies(1.0, 100.0)
radius_power = np.log(double_radius / base) / np.log(2)
volume_power = np.log(double_side / base) / np.log(8)
assert np.all(np.abs(radius_power - 4) < 0.05)
assert np.all(np.abs(volume_power + 1) < 0.02)
correction_ratio = ((loop_number(0.04) - w111_reciprocal)
                    / (loop_number(0.02) - w111_reciprocal))
assert abs(correction_ratio - 4) < 0.4

# Worked example and some neglected effects
# The anisotropic energies carry a regularization error of about 0.0004 eV.
# Nonlinearity near the loop is not estimated here; it can change P, and with
# it the fixed-cell energy, perhaps by tens of percent.
volume = side**3
area = np.pi * radius**2
loop_volume = burgers * area
missing_atoms = loop_volume / (lattice_constant**3 / 4)
leading = image_energies(radius, side, w111)
finite = image_energies(radius, side)
half_radius = image_energies(radius / 2, side, w111)
large_cell = image_energies(radius, 2 * side, w111)
scale = loop_volume**2 / volume * to_ev
aniso_relaxed = -0.5 * point_deficit(C_cubic, n111) * scale
P_cubic = np.einsum('ijkl,k,l->ij', C_cubic, n111, n111)
aniso_fixed = aniso_relaxed + 0.5 * (n111 @ P_cubic @ n111) * scale
mean_strain = loop_volume / volume
thermal_fraction = softening_per_kelvin * temperature_rise


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input C11 (rough)", c11, "GPa", 1)
show("Input C12 (rough)", c12, "GPa", 1)
show("Input C44 (rough)", c44, "GPa", 1)
show("Input lattice constant (rough)", lattice_constant, "nm", 3)
show("Cell width in lattice constants", cells_per_side, "", 0)
show("Loop radius R", radius, "nm", 2)
show("Voigt shear modulus mu", mu, "GPa", 2)
show("Lame constant lambda", lam, "GPa", 2)
show("Poisson ratio nu", nu)
show("M = lambda + 2 mu", M, "GPa", 2)
show("Conversion of 1 GPa nm^3", to_ev, "eV")
show("Burgers vector length b", burgers, "nm")
show("Loop area A", area, "nm^2")
show("b A", loop_volume, "nm^3")
show("Missing atoms", missing_atoms, "", 1)
show("Atoms in perfect cell", 4 * cells_per_side**3, "", 0)
show("Cell side L", side, "nm")
show("Cell volume V", volume, "nm^3", 2)
show("R/L", radius / side)
show("Vacancy-loop P along normal", -M * loop_volume * to_ev, "eV", 2)
show("Vacancy-loop P in plane", -lam * loop_volume * to_ev, "eV", 2)
show("Displacement jump / b at height 0.001 R", jump, "", 5)
show("Lattice number T", T, "", 6)
show("w for [111], real-space sum", w111, "", 6)
show("w for [111], reciprocal sum", w111_reciprocal, "", 6)
show("w for [001]", w001, "", 6)
show("Fixed-cell coefficient, formula", fixed_coefficient, "GPa", 4)
show("Fixed-cell coefficient, pair sum", pair_sum + mean_term, "GPa", 4)
show("R exponent, zero stress", radius_power[0])
show("R exponent, fixed cell", radius_power[1])
show("V exponent, zero stress", volume_power[0])
show("V exponent, fixed cell", volume_power[1])
show("Correction ratio when R/L doubles", correction_ratio)
show("Leading energy, zero stress", leading[0], "eV")
show("Mean-strain energy removed by relaxation", M / 2 * scale, "eV")
show("Leading energy, fixed cell", leading[1], "eV")
show("Finite-loop energy, zero stress", finite[0], "eV")
show("Finite-loop energy, fixed cell", finite[1], "eV")
show("Half R, leading energy, fixed cell", half_radius[1], "eV")
show("Double L, leading energy, fixed cell", large_cell[1], "eV")
show("Finite-radius change, zero stress",
     100 * (finite[0] / leading[0] - 1), "%", 2)
show("Finite-radius change, fixed cell",
     100 * (finite[1] / leading[1] - 1), "%", 2)
show("Zener anisotropy ratio", 2 * c44 / (c11 - c12))
show("Anisotropic energy, zero stress", aniso_relaxed, "eV")
show("Anisotropic energy, fixed cell", aniso_fixed, "eV")
show("Anisotropy change, zero stress",
     100 * (aniso_relaxed / leading[0] - 1), "%", 2)
show("Anisotropy change, fixed cell",
     100 * (aniso_fixed / leading[1] - 1), "%", 2)
show("Input softening (rough)", 100 * softening_per_kelvin, "% per K", 3)
show("Temperature rise", temperature_rise, "K", 0)
show("Thermal reduction of energy magnitude", 100 * thermal_fraction, "%", 2)
show("Mean relaxation strain magnitude", 100 * mean_strain, "%", 3)
show("Input nonlinear modulus ratio (rough)", nonlinear_ratio, "", 1)
show("Tangent-modulus change at mean strain (rough)",
     100 * nonlinear_ratio * mean_strain, "%", 2)
print("every check passed")
```

It prints:

```
Input C11 (rough): 107.0 GPa
Input C12 (rough): 61.0 GPa
Input C44 (rough): 28.0 GPa
Input lattice constant (rough): 0.405 nm
Cell width in lattice constants: 15
Loop radius R: 1.00 nm
Voigt shear modulus mu: 26.00 GPa
Lame constant lambda: 59.00 GPa
Poisson ratio nu: 0.3471
M = lambda + 2 mu: 111.00 GPa
Conversion of 1 GPa nm^3: 6.2415 eV
Burgers vector length b: 0.2338 nm
Loop area A: 3.1416 nm^2
b A: 0.7346 nm^3
Missing atoms: 44.2
Atoms in perfect cell: 13500
Cell side L: 6.0750 nm
Cell volume V: 224.20 nm^3
R/L: 0.1646
Vacancy-loop P along normal: -508.93 eV
Vacancy-loop P in plane: -270.51 eV
Displacement jump / b at height 0.001 R: 0.99977
Lattice number T: -1.114797
w for [111], real-space sum: 0.781066
w for [111], reciprocal sum: 0.781066
w for [001]: 0.161734
Fixed-cell coefficient, formula: 24.3981 GPa
Fixed-cell coefficient, pair sum: 24.3981 GPa
R exponent, zero stress: 3.9975
R exponent, fixed cell: 4.0032
V exponent, zero stress: -0.9998
V exponent, fixed cell: -1.0003
Correction ratio when R/L doubles: 4.0261
Leading energy, zero stress: -0.4672 eV
Mean-strain energy removed by relaxation: 0.8337 eV
Leading energy, fixed cell: 0.3665 eV
Finite-loop energy, zero stress: -0.4464 eV
Finite-loop energy, fixed cell: 0.3874 eV
Half R, leading energy, fixed cell: 0.0229 eV
Double L, leading energy, fixed cell: 0.0458 eV
Finite-radius change, zero stress: -4.46 %
Finite-radius change, fixed cell: 5.69 %
Zener anisotropy ratio: 1.2174
Anisotropic energy, zero stress: -0.4693 eV
Anisotropic energy, fixed cell: 0.3845 eV
Anisotropy change, zero stress: 0.44 %
Anisotropy change, fixed cell: 4.90 %
Input softening (rough): 0.050 % per K
Temperature rise: 100 K
Thermal reduction of energy magnitude: 5.00 %
Mean relaxation strain magnitude: 0.328 %
Input nonlinear modulus ratio (rough): 10.0
Tangent-modulus change at mean strain (rough): 3.28 %
every check passed
```
